**Matching coefficients and linearization error in the LAPW method**

The program tests the Wronskian formulas for the coefficients $a_l,b_l$ that join a plane wave to $a_lu+b_l\dot u$ at a sphere of radius $R$, and the fourth-order band error in $\varepsilon=E-E_l$. Here $u$ is the normalized radial solution at $E_l$, $\dot u$ its energy derivative, $p=\langle\dot u|\dot u\rangle$ and $\kappa=\dot u(R)/u(R)$. It asserts that the energy derivatives agree with finite differences, that $R^2(u'\dot u-u\dot u')=2$, and that the coefficients agree with a linear solve based on angular projection of a plane wave. It also asserts that the error coefficients $\dot p/4$ (frozen interstitial function) and $(\dot p+4p^2/\kappa)/4$ (complete basis) agree within 2% with direct radial calculations for $l=0$ and $l=1$. A three-dimensional LAPW calculation for a model crystal is compared with an ordinary plane-wave diagonalization. Between displacements of 0.1 and 0.2 hartree the observed order is 4.05 with $\dot u$ and 1.77 without it; the assertions require 4 and 2 within 0.3. Without $\dot u$ and with $E_l$ 0.4 hartree above $E$, the lowest eigenvalue belongs to the second band, so the printed mean at 0.4 and the exponent from 0.2 to 0.4 do not measure the error of the lowest band. The band coefficient measured with 329 LAPW functions, 0.91 hartree$^{-3}$, is not converged in the plane-wave cutoff; it lies between the complete-basis value 0.79 and the frozen value 2.40.

## Numerical verification

```python
"""LAPW matching coefficients and the order of the linearization error.

Result under test (hartree atomic units): inside a sphere of radius R a plane
wave of length K is continued by a*u + b*udot in each l channel, with
  a = (R^2/2) [K j'(KR) udot(R) - j(KR) udot'(R)]
  b = (R^2/2) [j(KR) u'(R) - K j'(KR) u(R)]
and the resulting band error is of fourth order in eps = E - E_l.
u: normalized radial solution at energy E_l; udot, uddot: energy derivatives;
p = <udot|udot>; pdot = dp/dE; kappa = udot(R)/u(R).
Leading error per unit norm in a channel, divided by eps^4:
  pdot/4 with the interstitial function frozen,
  (pdot + 4 p^2/kappa)/4 for a complete interstitial basis.
Model: simple cubic lattice, V = -V0 (1-r^2/R^2)^3 in the sphere, 0 outside.
"""
import numpy as np
from scipy.linalg import eigh
from scipy.special import spherical_jn, eval_legendre

LATTICE, R, V0 = 6.0, 2.8, 1.5
VOLUME = LATTICE**3
G_UNIT = 2 * np.pi / LATTICE
K_FRACTION = np.array([0.25, 0.0, 0.0])
L_MAX = 16
LAPW_CUTOFF = 4.5

# Radial grid: Gauss points plus the sphere boundary with zero weight.
gx, gw = np.polynomial.legendre.leggauss(70)
x = np.append(0.5 * (gx + 1), 1.0)
r = R * x
weight = np.append(0.5 * R * gw, 0.0) * r**2
potential = -V0 * (1 - x**2)**3
V_SERIES = -V0 * np.array([1.0, -3.0, 3.0, -1.0])


def overlap(f, g):
    return np.sum(weight * f[0] * g[0])


def energy_form(l, f, g):
    """Kinetic energy in gradient form plus potential, inside the sphere."""
    return np.sum(weight * (0.5 * f[1] * g[1]
                  + (0.5 * l * (l + 1) / r**2 + potential) * f[0] * g[0]))


def radial(l, energy):
    """u, udot, uddot; each holds values [0] and r-derivatives [1]."""
    terms = 45
    c = np.zeros((3, terms))
    c[0, 0] = 1.0
    for m in range(3):
        for n in range(1, terms):
            s = -energy * c[m, n - 1]
            for j in range(min(4, n)):
                s += V_SERIES[j] * c[m, n - 1 - j]
            if m > 0:
                s -= m * c[m - 1, n - 1]
            c[m, n] = 2 * R**2 * s / (2 * n * (2 * n + 2 * l + 1))
    power = (l + 2 * np.arange(terms))[:, None].astype(float)
    values = c @ x[None, :]**power
    slopes = c @ (power * x[None, :]**(power - 1)) / R
    g = np.stack([values, slopes], axis=1)
    g = g / np.sqrt(overlap(g[0], g[0]))
    u = g[0]
    s = overlap(u, g[1])
    ud = g[1] - s * u
    udd = g[2] - 2 * s * g[1]
    udd = udd - (overlap(u, udd) + overlap(ud, ud)) * u
    return u, ud, udd


def matching(u, ud, j, dj):
    """Wronskian formulas; j and dj are value and slope at the sphere."""
    a = 0.5 * R**2 * (dj * ud[0, -1] - j * ud[1, -1])
    b = 0.5 * R**2 * (j * u[1, -1] - dj * u[0, -1])
    return a, b


def channel_data(l, energy):
    u, ud, udd = radial(l, energy)
    p = overlap(ud, ud)
    pdot = 2 * overlap(ud, udd)
    kappa = ud[0, -1] / u[0, -1]
    return p, pdot, kappa, pdot / 4, (pdot + 4 * p**2 / kappa) / 4


def plane_waves(cutoff):
    m = int(cutoff / G_UNIT) + 2
    axis = np.arange(-m, m + 1)
    n = np.array(np.meshgrid(axis, axis, axis, indexing="ij")).reshape(3, -1).T
    kvec = G_UNIT * (n + K_FRACTION)
    keep = np.sum(kvec**2, axis=1) < cutoff**2
    return n[keep], kvec[keep]


def fourier_matrix(n, function):
    """Fourier coefficients of a function confined to the sphere."""
    norm = np.sum(n**2, axis=1)
    n2 = norm[:, None] + norm[None, :] - 2 * (n @ n.T)
    q = G_UNIT * np.sqrt(np.arange(n2.max() + 1))
    table = spherical_jn(0, np.outer(q, r)) @ (weight * function)
    return (4 * np.pi / VOLUME * table)[n2]


def reference_band(cutoff):
    n, kvec = plane_waves(cutoff)
    h = fourier_matrix(n, potential)
    h[np.diag_indices(len(n))] += 0.5 * np.sum(kvec**2, axis=1)
    return eigh(h, eigvals_only=True, subset_by_index=[0, 0])[0], len(n)


# Quantities of the LAPW basis that do not depend on E_l.
n_lapw, k_lapw = plane_waves(LAPW_CUTOFF)
k_len = np.linalg.norm(k_lapw, axis=1)
k_dot = k_lapw @ k_lapw.T
cosine = np.clip(k_dot / np.outer(k_len, k_len), -1, 1)
angular = [4 * np.pi * (2 * l + 1) / VOLUME * eval_legendre(l, cosine)
           for l in range(L_MAX + 1)]
bessel = [(spherical_jn(l, k_len * R),
           k_len * spherical_jn(l, k_len * R, derivative=True))
          for l in range(L_MAX + 1)]
s_outside = np.eye(len(n_lapw)) - fourier_matrix(n_lapw, np.ones_like(r))
h_outside = 0.5 * k_dot * s_outside


def lapw_band(e_l, use_udot=True):
    """Lowest eigenvalue and the norm of its u part in every l channel."""
    s, h = s_outside.copy(), h_outside.copy()
    a_all = []
    for l in range(L_MAX + 1):
        u, ud, _ = radial(l, e_l)
        j, dj = bessel[l]
        if use_udot:
            a, b = matching(u, ud, j, dj)
        else:
            a, b = j / u[0, -1], np.zeros_like(j)
        aa, bb = np.outer(a, a), np.outer(b, b)
        ab = np.outer(a, b)
        s += angular[l] * (aa + overlap(ud, ud) * bb)
        h += angular[l] * (energy_form(l, u, u) * aa
                           + energy_form(l, u, ud) * (ab + ab.T)
                           + energy_form(l, ud, ud) * bb)
        a_all.append(a)
    e, z = eigh(h, s, subset_by_index=[0, 0])
    z = z[:, 0]
    norms = np.array([(a * z) @ angular[l] @ (a * z)
                      for l, a in enumerate(a_all)])
    return e[0], norms


# Independent reference energy from ordinary plane waves.
e_coarse, _ = reference_band(6.5)
e_band, n_reference = reference_band(7.5)
assert abs(e_coarse - e_band) < 1e-6

# Energy derivatives, Wronskian and boundary identities.
step = 1e-3
for l in range(3):
    u, ud, udd = radial(l, e_band)
    up, udp, _ = radial(l, e_band + step)
    um, udm, _ = radial(l, e_band - step)
    assert np.allclose((up - um) / (2 * step), ud, atol=2e-5)
    assert np.allclose((up - 2 * u + um) / step**2, udd, atol=2e-4)
    p, pdot, kappa, frozen, relaxed = channel_data(l, e_band)
    p_slope = (overlap(udp, udp) - overlap(udm, udm)) / (2 * step)
    assert abs(p_slope - pdot) < 1e-4 * max(1.0, abs(pdot))
    wronskian = R**2 * (u[1, -1] * ud[0, -1] - u[0, -1] * ud[1, -1])
    assert abs(wronskian - 2) < 1e-9
    assert np.allclose(udd[:, -1], -3 * p * u[:, -1], atol=1e-8)

# Matching coefficients against angular projection of a real plane wave.
k_example = 1.25 * G_UNIT
mu, mu_weight = np.polynomial.legendre.leggauss(60)
wave = np.exp(1j * k_example * R * mu)
for l in range(4):
    u, ud, _ = radial(l, e_band)
    projector = 0.5 * mu_weight * eval_legendre(l, mu) / 1j**l
    value = np.sum(projector * wave).real
    slope = np.sum(projector * 1j * k_example * mu * wave).real
    solved = np.linalg.solve(np.column_stack([u[:, -1], ud[:, -1]]),
                             [value, slope])
    j = spherical_jn(l, k_example * R)
    dj = k_example * spherical_jn(l, k_example * R, derivative=True)
    assert np.allclose(solved, matching(u, ud, j, dj), atol=1e-9)

# Both fourth-order coefficients against direct radial calculations.
small = 0.02
radial_results = []
for l in range(2):
    u, ud, _ = radial(l, e_band)
    p, pdot, kappa, frozen, relaxed = channel_data(l, e_band)
    basis = (u, ud)
    direct_frozen = direct_relaxed = 0.0
    for shift in (small, -small):
        energy = e_band + shift
        exact, _, _ = radial(l, energy)
        coef = np.linalg.solve(np.column_stack([u[:, -1], ud[:, -1]]),
                               exact[:, -1])
        delta = coef[0] * u + coef[1] * ud - exact
        direct_frozen += 0.5 * (energy_form(l, delta, delta)
                                - energy * overlap(delta, delta))
        form = np.array([[energy_form(l, f, g) - energy * overlap(f, g)
                          for g in basis] for f in basis])
        edge = np.array([u[0, -1], ud[0, -1]])
        stationary = 1 / (edge @ np.linalg.solve(form, edge))
        exact_value = 0.5 * R**2 * exact[1, -1] / exact[0, -1]
        direct_relaxed += 0.5 * (stationary - exact_value) * exact[0, -1]**2
    direct_frozen /= small**4
    direct_relaxed /= small**4
    assert abs(direct_frozen / frozen - 1) < 0.02
    assert abs(direct_relaxed / relaxed - 1) < 0.02
    radial_results.append((p, pdot, kappa, frozen, direct_frozen,
                           relaxed, direct_relaxed))

# Three-dimensional bands with displaced linearization energies.
e_centre, norms = lapw_band(e_band)
assert -1e-7 < e_centre - e_band < 5e-6
e_centre_u, _ = lapw_band(e_band, use_udot=False)
shifts = [0.1, 0.2, 0.4]
below, above, mean_error, mean_error_u = [], [], [], []
for shift in shifts:
    low, high = lapw_band(e_band - shift)[0], lapw_band(e_band + shift)[0]
    below.append(low - e_band)
    above.append(high - e_band)
    mean_error.append(0.5 * (low + high) - e_centre)
    low_u = lapw_band(e_band - shift, use_udot=False)[0]
    high_u = lapw_band(e_band + shift, use_udot=False)[0]
    mean_error_u.append(0.5 * (low_u + high_u) - e_centre_u)
assert min(below + above) > 0
order = np.diff(np.log(mean_error)) / np.log(2)
order_u = np.diff(np.log(mean_error_u)) / np.log(2)
assert abs(order[0] - 4) < 0.3
assert abs(order_u[0] - 2) < 0.3

all_channels = [channel_data(l, e_band) for l in range(L_MAX + 1)]
band_frozen = sum(w * d[3] for w, d in zip(norms, all_channels))
band_relaxed = sum(w * d[4] for w, d in zip(norms, all_channels))
band_measured = mean_error[0] / shifts[0]**4
# Ten percent allows for the next even power of the energy displacement.
assert 0.9 * band_relaxed < band_measured < 1.1 * band_frozen

print(f"lattice constant = {LATTICE:.1f} bohr, sphere radius = {R:.1f} bohr")
print(f"well depth V0 = {V0:.1f} hartree, k = {K_FRACTION[0]:.2f} * 2pi/a")
print(f"plane waves in reference = {n_reference}")
print(f"LAPW functions = {len(n_lapw)}, l_max = {L_MAX}")
print(f"LAPW cutoff = {LAPW_CUTOFF:.1f} 1/bohr")
print(f"reference band energy = {e_band:.8f} hartree")
print(f"reference change from smaller cutoff = {e_coarse-e_band:.2e} hartree")
u, ud, _ = radial(0, e_band)
j = spherical_jn(0, k_example * R)
dj = k_example * spherical_jn(0, k_example * R, derivative=True)
a, b = matching(u, ud, j, dj)
print("matching example, l = 0, E_l = reference band energy:")
print(f"  K = {k_example:.6f} 1/bohr")
print(f"  j(KR) = {j:.6f}, K j'(KR) = {dj:.6f} 1/bohr")
print(f"  u(R) = {u[0,-1]:.6f} bohr^-3/2, u'(R) = {u[1,-1]:.6f} bohr^-5/2")
print(f"  udot(R) = {ud[0,-1]:.6f} bohr^-3/2/hartree")
print(f"  udot'(R) = {ud[1,-1]:.6f} bohr^-5/2/hartree")
w0 = R**2 * (u[1, -1] * ud[0, -1] - u[0, -1] * ud[1, -1])
print(f"  R^2 (u' udot - u udot') = {w0:.8f} (atomic units)")
print(f"  a = {a:.6f} bohr^3/2, b = {b:.6f} hartree bohr^3/2")
for l, d in enumerate(radial_results):
    print(f"l = {l}: p = {d[0]:.6f} hartree^-2, pdot = {d[1]:.6f} hartree^-3")
    print(f"  kappa = {d[2]:.6f} hartree^-1")
    print(f"  frozen coefficient: formula {d[3]:.6f}, "
          f"direct {d[4]:.6f} hartree^-3")
    print(f"  relaxed coefficient: formula {d[5]:.6f}, "
          f"direct {d[6]:.6f} hartree^-3")
print(f"radial test displacement = {small:.2f} hartree")
print(f"norm in sphere: l=0 {norms[0]:.5f}, l=1 {norms[1]:.5f}, "
      f"l=2 {norms[2]:.5f}")
print(f"LAPW error at E_l = E: {e_centre-e_band:.2e} hartree")
for i, shift in enumerate(shifts):
    print(f"displacement {shift:.1f} hartree:")
    print(f"  LAPW error, E_l below E: {below[i]:.4e} hartree")
    print(f"  LAPW error, E_l above E: {above[i]:.4e} hartree")
    print(f"  mean linearization error: {mean_error[i]:.4e} hartree")
    print(f"  mean shift of lowest eigenvalue without udot: {mean_error_u[i]:.4e} hartree")
print(f"order with udot: {order[0]:.3f} (0.1 to 0.2), "
      f"{order[1]:.3f} (0.2 to 0.4)")
print(f"growth exponent of lowest eigenvalue shift without udot: {order_u[0]:.3f} (0.1 to 0.2), "
      f"{order_u[1]:.3f} (0.2 to 0.4)")
print(f"band coefficient, complete basis: {band_relaxed:.6f} hartree^-3")
print(f"band coefficient, measured at 0.1: {band_measured:.6f} hartree^-3")
print(f"band coefficient, frozen outside: {band_frozen:.6f} hartree^-3")
print("ALL CHECKS PASSED")
```

It prints:

```
lattice constant = 6.0 bohr, sphere radius = 2.8 bohr
well depth V0 = 1.5 hartree, k = 0.25 * 2pi/a
plane waves in reference = 1526
LAPW functions = 329, l_max = 16
LAPW cutoff = 4.5 1/bohr
reference band energy = -0.24536528 hartree
reference change from smaller cutoff = 2.67e-09 hartree
matching example, l = 0, E_l = reference band energy:
  K = 1.308997 1/bohr
  j(KR) = -0.136419, K j'(KR) = -0.260574 1/bohr
  u(R) = 0.155729 bohr^-3/2, u'(R) = -0.100718 bohr^-5/2
  udot(R) = -1.056001 bohr^-3/2/hartree
  udot'(R) = -0.955144 bohr^-5/2/hartree
  R^2 (u' udot - u udot') = 2.00000000 (atomic units)
  a = 0.567878 bohr^3/2, b = 0.212929 hartree bohr^3/2
l = 0: p = 3.531090 hartree^-2, pdot = 10.977351 hartree^-3
  kappa = -6.781020 hartree^-1
  frozen coefficient: formula 2.744338, direct 2.733499 hartree^-3
  relaxed coefficient: formula 0.905588, direct 0.904879 hartree^-3
l = 1: p = 0.179042 hartree^-2, pdot = 0.377907 hartree^-3
  kappa = -0.534751 hartree^-1
  frozen coefficient: formula 0.094477, direct 0.094469 hartree^-3
  relaxed coefficient: formula 0.034531, direct 0.034538 hartree^-3
radial test displacement = 0.02 hartree
norm in sphere: l=0 0.87391, l=1 0.00423, l=2 0.00079
LAPW error at E_l = E: -9.95e-10 hartree
displacement 0.1 hartree:
  LAPW error, E_l below E: 7.5257e-05 hartree
  LAPW error, E_l above E: 1.0668e-04 hartree
  mean linearization error: 9.0970e-05 hartree
  mean shift of lowest eigenvalue without udot: 5.7420e-02 hartree
displacement 0.2 hartree:
  LAPW error, E_l below E: 1.0024e-03 hartree
  LAPW error, E_l above E: 2.0141e-03 hartree
  mean linearization error: 1.5083e-03 hartree
  mean shift of lowest eigenvalue without udot: 1.9644e-01 hartree
displacement 0.4 hartree:
  LAPW error, E_l below E: 1.0940e-02 hartree
  LAPW error, E_l above E: 4.3918e-02 hartree
  mean linearization error: 2.7429e-02 hartree
  mean shift of lowest eigenvalue without udot: 3.1585e-01 hartree
order with udot: 4.051 (0.1 to 0.2), 4.185 (0.2 to 0.4)
growth exponent of lowest eigenvalue shift without udot: 1.774 (0.1 to 0.2), 0.685 (0.2 to 0.4)
band coefficient, complete basis: 0.791552 hartree^-3
band coefficient, measured at 0.1: 0.909699 hartree^-3
band coefficient, frozen outside: 2.398712 hartree^-3
ALL CHECKS PASSED
```
